**Goos–Hänchen displacement of totally reflected neutrons**

The program tests the displacement Δ = (2/κ) cot θ along the surface, where θ is the grazing angle, 1/κ is the amplitude decay length, κ² = 4πρ − k² sin² θ, k is the vacuum wavenumber and ρ is the scattering length density. It integrates the Schrödinger equation without assuming a decaying exponential, differentiates the reflection phase, and asserts agreement with the formula at four angles. It also asserts that the centroid of a synthesized Gaussian beam equals the spectral average of the displacement, and that the reflection delay times the speed along the surface gives Δ. Further assertions cover the evanescent and fringe contributions, the smallest displacement, the absorption loss, and the layered-medium calculation used for the film corrections. For 0.5 nm neutrons on copper at 0.35°, with a rough typical density, the output gives a decay length of about 21 nm and a displacement of about 7 µm. Among the neglected effects it sizes, a 2 nm oxide is the largest, at +1.8 %.

## Verification by program

```python
"""Goos-Hanchen displacement of a totally reflected neutron beam.

Result under test: displacement along the surface = (2/kappa) cot(theta).
theta: grazing angle; k: vacuum wavenumber; kx, kz: its components along
and normal to the surface; rho: scattering length density;
kc = sqrt(4 pi rho); kappa = sqrt(kc^2 - kz^2), amplitude decay constant.
z points into the medium and the time factor is exp(-i omega t).
Lengths are in nm unless a name or a printed label says otherwise.
"""
import numpy as np
from scipy.constants import hbar, m_n
from scipy.integrate import solve_ivp, quad
from scipy.optimize import minimize_scalar
from scipy.special import erf

wavelength = 0.5
theta_deg = 0.35
rho_copper = 6.5e-4       # rough typical value, nm^-2
rho_silicon = 2.1e-4      # rough typical value, nm^-2
rho_oxide = 5.4e-4        # rough typical value for Cu2O, nm^-2
atom_density = 85.0       # rough typical value for copper, nm^-3
loss_barn = 11.0          # rough absorption + incoherent value at 0.5 nm
film_thickness = 100.0
oxide_thickness = 2.0
roughness = 1.0
angle_rms_deg = 0.01
wavelength_rms = 0.01     # relative

k = 2 * np.pi / wavelength
theta = np.radians(theta_deg)
kx, kz = k * np.cos(theta), k * np.sin(theta)
kc = np.sqrt(4 * np.pi * rho_copper)
kappa = np.sqrt(kc**2 - kz**2)
theta_c = np.arcsin(kc / k)


def displacement_formula(angle, wave=wavelength):
    wavenumber = 2 * np.pi / wave
    decay = np.sqrt(4 * np.pi * rho_copper - (wavenumber * np.sin(angle))**2)
    return 2 / decay / np.tan(angle)


def integrated_reflection(normal_k, layers, start):
    """Integrate the wave equation upward from the bottom of the layers."""
    state = np.array(start, dtype=complex)
    for thickness, rho in reversed(layers):
        coefficient = 4 * np.pi * rho - normal_k**2
        solution = solve_ivp(
            lambda z, y: np.array([y[1], coefficient * y[0]]),
            (thickness, 0.0), state, method="DOP853", rtol=1e-11, atol=1e-14)
        assert solution.success
        state = solution.y[:, -1]
    slope = state[1] / (1j * normal_k)
    return (state[0] - slope) / (state[0] + slope)


def hard_wall_reflection(normal_k):
    """Thick copper ending in a hard wall; no decay law is assumed."""
    return integrated_reflection(normal_k, [(600.0, rho_copper)], (0.0, 1.0))


def layered_reflection(normal_k, layers, backing, top=0.0):
    """Reflection amplitude of uniform layers, phase referred to z = 0."""
    densities = [rho for _, rho in layers] + [backing]
    waves = [normal_k] + [np.sqrt(normal_k**2 - 4 * np.pi * rho + 0j)
                          for rho in densities]
    total = (waves[-2] - waves[-1]) / (waves[-2] + waves[-1])
    for j in range(len(layers), 0, -1):
        total = total * np.exp(2j * waves[j] * layers[j - 1][0])
        single = (waves[j - 1] - waves[j]) / (waves[j - 1] + waves[j])
        total = (single + total) / (1 + single * total)
    return total * np.exp(2j * normal_k * top)


def displacement_from_phase(reflection, angle):
    """Minus the derivative of the phase with respect to kx at fixed k."""
    along = k * np.cos(angle)
    step = 1e-4 * (k * np.sin(angle))**2 / k
    upper = reflection(np.sqrt((k - along - step) * (k + along + step)))
    lower = reflection(np.sqrt((k - along + step) * (k + along - step)))
    return -np.angle(upper * np.conj(lower)) / (2 * step)


# Reflection amplitude and displacement from the integrated wave equation.
r_numeric = hard_wall_reflection(kz)
phase = -2 * np.arctan(kappa / kz)
assert abs(r_numeric - np.exp(1j * phase)) < 1e-7
scan = []
for degrees in (0.10, 0.20, 0.35, 0.40):
    angle = np.radians(degrees)
    numeric = displacement_from_phase(hard_wall_reflection, angle)
    formula = displacement_formula(angle)
    assert abs(numeric / formula - 1) < 1e-4
    scan.append((degrees, numeric, formula))
shift = displacement_formula(theta)

# Centroid of a finite coherent beam, found in position space.
beam_rms = 1.0e5
sigma_k = 1 / (2 * beam_rms)
q = np.linspace(-8 * sigma_k, 8 * sigma_k, 501)
amplitude = np.exp(-q**2 / (4 * sigma_k**2))
component_kz = np.sqrt((k - kx - q) * (k + kx + q))
x = np.linspace(-8 * beam_rms, 8 * beam_rms, 1601)
r_components = layered_reflection(component_kz, [], rho_copper)
beam = np.exp(1j * np.outer(x, q)) @ (amplitude * r_components)
centroid = np.sum(x * abs(beam)**2) / np.sum(abs(beam)**2)
component_shift = displacement_formula(np.arcsin(component_kz / k))
spectral_mean = np.average(component_shift, weights=amplitude**2)
assert abs(centroid / spectral_mean - 1) < 1e-4
assert abs(centroid / shift - 1) < 0.01  # finite angular width of the beam

# Delay at fixed kx from the integrated phase, in SI units.
dk2 = 1e-4 * kz**2
r_up = hard_wall_reflection(np.sqrt(kz**2 + dk2))
r_down = hard_wall_reflection(np.sqrt(kz**2 - dk2))
energy_difference = hbar**2 * 2 * dk2 * 1e18 / (2 * m_n)
delay_numeric = hbar * np.angle(r_up * np.conj(r_down)) / energy_difference
delay = 2 * m_n / (hbar * kappa * kz * 1e18)
speed_x = hbar * kx * 1e9 / m_n
assert abs(delay_numeric / delay - 1) < 1e-4
assert abs(speed_x * delay_numeric * 1e9 / shift - 1) < 1e-4

# Density inside the medium and fringes in front of it.
inside_density = quad(lambda z: abs(1 + r_numeric)**2 * np.exp(-2 * kappa * z),
                      0, 40 / kappa)[0]
inside = inside_density * kx / kz
z = np.linspace(-12000, 0, 240001)
standing = abs(np.exp(1j * kz * z) + r_numeric * np.exp(-1j * kz * z))**2
envelope = np.exp(-(z / 2000)**2)  # smooth beam edge averages the fringes
front = np.trapezoid((standing - 2) * envelope, z) * kx / kz \
    if hasattr(np, "trapezoid") else \
    np.trapz((standing - 2) * envelope, z) * kx / kz
assert abs(inside / (shift * kz**2 / kc**2) - 1) < 1e-6
assert abs(front / (shift * kappa**2 / kc**2) - 1) < 1e-3
assert abs((inside + front) / shift - 1) < 1e-3

# Smallest displacement along the surface.
best = minimize_scalar(displacement_formula, method="bounded",
                       bounds=(0.1 * theta_c, 0.98 * theta_c),
                       options={"xatol": 1e-10})
minimum_estimate = 2 / (wavelength * rho_copper)
assert abs(best.fun / minimum_estimate - 1) < 1e-3
assert abs(best.x / (theta_c / np.sqrt(2)) - 1) < 1e-3

# The layered calculation against direct integration, with all layers present.
attenuation = atom_density * loss_barn * 1e-10
rho_lossy = rho_copper - 1j * attenuation / (2 * wavelength)
stack = [(oxide_thickness, rho_oxide), (film_thickness, rho_lossy)]
silicon_k = np.sqrt(kz**2 - 4 * np.pi * rho_silicon + 0j)
direct = integrated_reflection(kz, stack, (1.0, 1j * silicon_k))
assert abs(direct - layered_reflection(kz, stack, rho_silicon)) < 1e-7

# Loss by absorption and incoherent scattering in thick copper.
loss = 1 - abs(layered_reflection(kz, [], rho_lossy))**2
loss_formula = attenuation * inside / np.cos(theta)
assert abs(loss / loss_formula - 1) < 0.01  # first order in the loss

# Sizes of neglected effects on the displacement.
edges = np.linspace(-5 * roughness, 5 * roughness, 201)
middles = (edges[1:] + edges[:-1]) / 2
graded = [(edges[1] - edges[0],
           rho_copper * (1 + erf(m / (np.sqrt(2) * roughness))) / 2)
          for m in middles]
film = [(film_thickness, rho_copper)]
oxide = [(oxide_thickness, rho_oxide)]
cases = {
    "finite film on silicon":
        lambda p: layered_reflection(p, film, rho_silicon),
    "absorption and incoherent loss":
        lambda p: layered_reflection(p, [], rho_lossy),
    "oxide layer": lambda p: layered_reflection(p, oxide, rho_copper),
    "graded interface":
        lambda p: layered_reflection(p, graded, rho_copper, edges[0]),
}
changes = {name: 100 * (displacement_from_phase(function, theta) / shift - 1)
           for name, function in cases.items()}
nodes, weights = np.polynomial.hermite_e.hermegauss(7)
weights = weights / weights.sum()
angle_mean = weights @ displacement_formula(
    theta + np.radians(angle_rms_deg) * nodes)
wave_mean = weights @ displacement_formula(
    theta, wavelength * (1 + wavelength_rms * nodes))
changes["angular divergence"] = 100 * (angle_mean / shift - 1)
changes["wavelength spread"] = 100 * (wave_mean / shift - 1)
film_leak = 1 - abs(layered_reflection(kz, film, rho_silicon))**2

print(f"wavelength: {wavelength:.2f} nm")
print(f"grazing angle: {theta_deg:.2f} deg")
print(f"copper scattering length density (rough): {rho_copper:.2e} nm^-2")
print(f"vacuum wavenumber k: {k:.4f} nm^-1")
print(f"normal wavenumber kz: {kz:.5f} nm^-1")
print(f"critical normal wavenumber kc: {kc:.5f} nm^-1")
print(f"critical angle: {np.degrees(theta_c):.4f} deg")
print(f"decay constant kappa: {kappa:.5f} nm^-1")
print(f"amplitude decay length: {1 / kappa:.2f} nm")
print(f"density decay length: {1 / (2 * kappa):.2f} nm")
print(f"cotangent of grazing angle: {1 / np.tan(theta):.2f}")
print(f"reflection phase: {phase:.4f} rad")
print(f"displacement along surface: {shift:.1f} nm = {shift / 1000:.3f} um")
print(f"perpendicular ray separation: {shift * np.sin(theta):.2f} nm")
print(f"speed along surface: {speed_x:.1f} m/s")
print(f"reflection delay: {delay * 1e9:.3f} ns")
for degrees, numeric, formula in scan:
    print(f"at {degrees:.2f} deg: integrated {numeric:.1f} nm, "
          f"formula {formula:.1f} nm")
print(f"part from evanescent wave: {inside:.1f} nm")
print(f"part from fringes in front: {front:.1f} nm")
print(f"minimum displacement: {best.fun:.1f} nm")
print(f"small-angle estimate of minimum: {minimum_estimate:.1f} nm")
print(f"angle of minimum: {np.degrees(best.x):.4f} deg")
print(f"coherent beam rms length on surface: {beam_rms / 1000:.1f} um")
print(f"coherent beam rms width across beam: "
      f"{beam_rms * np.sin(theta):.1f} nm")
print(f"coherent beam centroid: {centroid:.1f} nm")
print(f"spectral mean displacement: {spectral_mean:.1f} nm")
print(f"film thickness: {film_thickness:.0f} nm")
print(f"silicon scattering length density (rough): {rho_silicon:.2e} nm^-2")
print(f"fraction leaking through film: {film_leak:.2e}")
print(f"copper atom density (rough): {atom_density:.0f} nm^-3")
print(f"loss cross section (rough): {loss_barn:.0f} barn")
print(f"reflectivity loss, thick copper: {loss:.2e}")
print(f"reflectivity loss from evanescent path: {loss_formula:.2e}")
print(f"oxide thickness: {oxide_thickness:.1f} nm")
print(f"oxide scattering length density (rough): {rho_oxide:.2e} nm^-2")
print(f"interface rms width: {roughness:.1f} nm")
print(f"rms angular divergence: {angle_rms_deg:.3f} deg")
print(f"rms relative wavelength spread: {100 * wavelength_rms:.1f} %")
for name, change in changes.items():
    print(f"displacement change, {name}: {change:+.4f} %")
print("no test failed")
```

It prints:

```
wavelength: 0.50 nm
grazing angle: 0.35 deg
copper scattering length density (rough): 6.50e-04 nm^-2
vacuum wavenumber k: 12.5664 nm^-1
normal wavenumber kz: 0.07676 nm^-1
critical normal wavenumber kc: 0.09038 nm^-1
critical angle: 0.4121 deg
decay constant kappa: 0.04770 nm^-1
amplitude decay length: 20.96 nm
density decay length: 10.48 nm
cotangent of grazing angle: 163.70
reflection phase: -1.1121 rad
displacement along surface: 6863.3 nm = 6.863 um
perpendicular ray separation: 41.93 nm
speed along surface: 791.2 m/s
reflection delay: 8.675 ns
at 0.10 deg: integrated 13069.9 nm, formula 13069.9 nm
at 0.20 deg: integrated 7250.8 nm, formula 7250.8 nm
at 0.35 deg: integrated 6863.3 nm, formula 6863.3 nm
at 0.40 deg: integrated 13189.6 nm, formula 13189.6 nm
part from evanescent wave: 4951.3 nm
part from fringes in front: 1912.1 nm
minimum displacement: 6153.8 nm
small-angle estimate of minimum: 6153.8 nm
angle of minimum: 0.2914 deg
coherent beam rms length on surface: 100.0 um
coherent beam rms width across beam: 610.9 nm
coherent beam centroid: 6870.4 nm
spectral mean displacement: 6870.4 nm
film thickness: 100 nm
silicon scattering length density (rough): 2.10e-04 nm^-2
fraction leaking through film: 2.54e-04
copper atom density (rough): 85 nm^-3
loss cross section (rough): 11 barn
reflectivity loss, thick copper: 4.63e-04
reflectivity loss from evanescent path: 4.63e-04
oxide thickness: 2.0 nm
oxide scattering length density (rough): 5.40e-04 nm^-2
interface rms width: 1.0 nm
rms angular divergence: 0.010 deg
rms relative wavelength spread: 1.0 %
displacement change, finite film on silicon: -0.0334 %
displacement change, absorption and incoherent loss: -0.0000 %
displacement change, oxide layer: +1.7989 %
displacement change, graded interface: +0.3764 %
displacement change, angular divergence: +0.8468 %
displacement change, wavelength spread: +0.1408 %
no test failed
```
